# Counting bond constraints in SiO2: from eleven to nine

A fully bonded SiO2 network has, per SiO2 unit, four independent bond lengths, five independent O-Si-O angles and two Si-O-Si angles. If each is held fixed, the unit carries eleven constraints, while its three atoms have nine degrees of freedom. If the Si-O-Si angles are left free, nine constraints remain:

$$
4+5+2=11,\qquad 11-2=9=3\times 3 .
$$

The count refers to the bulk of a network in which every silicon atom has four oxygen neighbours and every oxygen atom has two silicon neighbours. Surfaces and broken bonds are left out at first.

A constraint here is a condition on small displacements. Let $\mathbf u$ be the unit vector from a silicon atom to a neighbouring oxygen atom, and let $\delta\mathbf r_{\rm Si}$ and $\delta\mathbf r_{\rm O}$ be the displacements of the two atoms. The bond length is unchanged to first order if

$$
\mathbf u\cdot(\delta\mathbf r_{\rm O}-\delta\mathbf r_{\rm Si})=0 .
$$

The angle between two bonds with directions $\mathbf u_i$ and $\mathbf u_j$ at the same atom is unchanged to first order if

$$
\delta(\mathbf u_i\cdot\mathbf u_j)=0 ,
$$

provided that the bonds are not collinear. Each condition is one linear equation for the displacements. Torsion angles and forces between atoms that are not bonded are not counted as constraints.

The stretching constraints come first. An atom with $r$ neighbours has $r$ bonds, but each bond belongs to two atoms, so the atom's share is $r/2$. With one silicon atom ($r=4$) and two oxygen atoms ($r=2$) in a unit,

$$
n_{\rm stretch}=\frac42+2\times\frac22=2+2=4 .
$$

This agrees with a direct count: every bond in the network ends on exactly one silicon atom, and each silicon atom has four bonds.

For the bending constraints, consider the $r$ bond directions at one atom. A direction in space has two coordinates, so there are $2r$ coordinates in all. A common rotation of all directions changes no angle, and there are three independent rotations when the directions are not all collinear. At most $2r-3$ angles can therefore be independent.

This number is reached. The angle between the first two directions gives one constraint. Now take a third direction $\mathbf u_3$ that does not lie in the plane of $\mathbf u_1$ and $\mathbf u_2$, and hold those two fixed. Keeping its angles to both of them requires

$$
\delta\mathbf u_3\cdot\mathbf u_1=0,\qquad
\delta\mathbf u_3\cdot\mathbf u_2=0,\qquad
\delta\mathbf u_3\cdot\mathbf u_3=0 ,
$$

where the last equation holds because $\mathbf u_3$ has unit length. The three vectors $\mathbf u_1,\mathbf u_2,\mathbf u_3$ span space, so $\delta\mathbf u_3=0$. The two new angles have thus fixed the two coordinates of the third direction. Each further direction outside the plane of the first two adds two constraints in the same way, and the total is

$$
n_{\rm bend}(r)=1+2(r-2)=2r-3 .
$$

Silicon has $2\times4-3=5$ bending constraints, and each oxygen atom has $2\times2-3=1$.

Six angles can be drawn between the four bonds of silicon, so one of them must depend on the others. For a regular tetrahedron the relation is easily found. Squaring the sum of the four unit vectors gives

$$
\left|\sum_{i=1}^{4}\mathbf u_i\right|^2
=4+2\sum_{i<j}\mathbf u_i\cdot\mathbf u_j .
$$

The first-order change of the left side is $2\left(\sum_i\mathbf u_i\right)\cdot\delta\left(\sum_i\mathbf u_i\right)$. In a regular tetrahedron $\sum_i\mathbf u_i=0$, so this change vanishes, and

$$
\sum_{i<j}\delta(\mathbf u_i\cdot\mathbf u_j)=0 .
$$

If five of the angles are unchanged, the sixth is unchanged too. Counting all six would give twelve constraints per unit instead of eleven.

Adding the parts for one SiO2 unit gives

$$
n_{\rm all}=4+5+2\times1=11,\qquad
n_{\rm all}-n_{\rm dof}=11-9=2 .
$$

The excess equals the number of Si-O-Si angles. Without them,

$$
n_{\rm reduced}=4+5=9=n_{\rm dof},
$$

or three constraints per atom, against $11/3\approx3.67$ before.

The reduced count can be read in another way. A silicon atom with its four oxygen atoms has $5\times3=15$ coordinates. Its four lengths and five angles leave $15-9=6$ motions, which are those of a rigid body. The reduced model is therefore a set of rigid tetrahedra joined at their corners by free hinges. At each shared corner, two tetrahedra must agree on the three coordinates of one oxygen atom. A tetrahedron has four corners and half a share in each joint, so

$$
6-\frac{4\times3}{2}=0 .
$$

The freedom of the tetrahedra is balanced by the conditions that join them.

A balance of numbers is not yet a proof of rigidity, because some equations may repeat what others already say. Write all constraints as a matrix acting on the displacements. Let there be $D$ degrees of freedom and $C$ constraints, and let the matrix have rank $R$. The number of zero modes, which are independent motions that violate no constraint to first order, is $F=D-R$. The number of redundant constraints is $S=C-R$. Subtracting,

$$
F-S=(D-R)-(C-R)=D-C .
$$

Counting fixes the difference $F-S$, not $F$ itself. For $N$ units the difference is $-2N$ with all constraints and zero without the Si-O-Si angles.

A periodic network of 64 units shows both cases. It has the bonding pattern of diamond, with an oxygen atom on each link between silicon atoms. The oxygen atoms are displaced sideways in random directions, and all atoms receive small further random displacements. The mean Si-O-Si angle is 144.3 degrees, close to a rough value for vitreous silica. The O-Si-O angles have a standard deviation of 17.5 degrees. This is much more distorted than real silica glass, so the network serves to examine the counting and is not a structural model.

There are $D=64\times9=576$ degrees of freedom. With all constraints, $C=64\times11=704$ and the computed rank is 573, so

$$
F=576-573=3,\qquad S=704-573=131,\qquad F-S=-128=-2\times64 .
$$

Without the Si-O-Si angles, $C=576$ and the rank is still 573. Now $F=3$ and $S=3$. The three zero modes are the translations of the whole network. Rotations do not appear, since the shape and orientation of the periodic cell are held fixed. Because $F=S$ when the counts match, three translations require three redundant constraints, a number that does not grow in proportion to the size of the cell. Removing 128 angular constraints has thus created no internal zero mode in this network, as long as the cell is held fixed. If the cell may deform, nine strain coordinates are added; the three redundant constraints then disappear and $F=9$, made up of three translations, three rotations and three internal modes that deform the cell.

Beyond these three redundant constraints there is nothing to spare. If one more independent angle is removed at every silicon atom, $C=64\times8=512$. The computed rank is 512, and there are $576-512=64$ zero modes. Three of them are translations and 61 are internal, nearly one for each SiO2 unit. The reduced set of nine is therefore at the border: the two Si-O-Si constraints per unit add nothing to the rank, while one constraint fewer per unit makes this network floppy.

Symmetry can spoil the independence of the constraints. Suppose that all bridges are straight and the tetrahedra are regular. Let $\mathbf d$ point from the centre of tetrahedron A to a shared oxygen atom; the same atom lies at $-\mathbf d$ from the centre of its neighbour B. If the tetrahedra turn about their centres by small rotation vectors $\boldsymbol\omega_A$ and $\boldsymbol\omega_B$, the two displacements of the shared atom agree when

$$
\boldsymbol\omega_A\times\mathbf d
=\boldsymbol\omega_B\times(-\mathbf d)
\quad\Longrightarrow\quad
(\boldsymbol\omega_A+\boldsymbol\omega_B)\times\mathbf d=0 .
$$

The choice $\boldsymbol\omega_B=-\boldsymbol\omega_A$ satisfies this at every joint. In the diamond pattern every A has only B neighbours and the reverse, so the choice can be made throughout the network. The three directions of $\boldsymbol\omega_A$ give three internal zero modes. The computed straight network has 48 zero modes and 48 redundant constraints, although the count still gives 576 degrees of freedom and 576 constraints. Three of the 48 are translations and three are the alternating rotations just found; the other 42 are not derived here. Equal counts are thus compatible with a network that has floppy modes. Their number is 12, 48 and 108 for cells of 8, 64 and 216 units, so it grows as $N^{2/3}$ and the share per unit falls as the cell grows. Straight bridges are not required: if the regular tetrahedra are turned alternately by a finite angle about one cube axis until the bridges are bent to 144 degrees, the 64-unit network still has 13 zero modes.

A straight bridge also changes the first count. At 180 degrees the cosine of the Si-O-Si angle has no first-order change, and the oxygen atom can leave the line in two independent sideways directions. Holding the bridge straight takes two constraints per oxygen atom instead of one. The full count would then be $4+5+2\times2=13$. The number eleven belongs to bent bridges, while the reduced number nine is the same in both cases.

The reason for choosing the Si-O-Si angle is physical, since arithmetic alone would allow any two constraints to be dropped. The stiffnesses can be compared in small molecules. Hartree-Fock energies in the 6-31G* basis were computed for disiloxane, H3Si-O-SiH3, and dihydroxysilane, H2Si(OH)2, with Si-O lengths of 1.63 Å and no relaxation of the other coordinates. For a change of angle $\Delta$ about $\theta_0$, the bending stiffness is

$$
k=\frac{E(\theta_0+\Delta)+E(\theta_0-\Delta)-2E(\theta_0)}{\Delta^2}.
$$

For Si-O-Si, $\theta_0=144$ degrees and $\Delta=10$ degrees $=0.1745$ rad. Relative to the energy at 144 degrees, the energies at 154 and 134 degrees are $-0.0142$ and $0.0389$ eV, so

$$
k_{\rm SiOSi}=\frac{-0.0142+0.0389}{(0.1745)^2}
\approx0.81\ {\rm eV/rad^2}.
$$

The negative energy at 154 degrees shows that 144 degrees is not the minimum for this unrelaxed molecule; the preferred angle is wider. The corresponding O-Si-O stiffness, about the tetrahedral angle, is 6.46 eV/rad², eight times as large. For stretching, both Si-O bonds of disiloxane were lengthened and shortened together by 0.05 Å, and half of the resulting curvature was assigned to each bond, so the stretching value includes the coupling between the two bonds. Dividing the bending values by the square of the bond length allows a comparison with stretching:

$$
k_{\rm stretch}:\frac{k_{\rm OSiO}}{\ell^2}:\frac{k_{\rm SiOSi}}{\ell^2}
\approx39:2.4:0.30\ {\rm eV/\text{Å}^2}.
$$

The Si-O-Si angle is the softest of the three and is the first candidate for removal. The ordering does not by itself say where to draw the line, since the step from stretching to O-Si-O bending is also large. These values omit electron correlation and the surrounding network, and the bending values include changes in other distances and angles of the molecules. They indicate a hierarchy and are not force constants of the glass. The Si-O-Si value is the least settled: it becomes 0.94 eV/rad² in the larger def2-TZVP basis and 0.61 eV/rad² with MP2 correlation in 6-31G*, and the Hartree-Fock curvature falls to 0.36 and 0.11 eV/rad² when $\theta_0$ is 154 or 164 degrees. The O-Si-O value refers to O-H bonds in the O-Si-O plane, pointing away from the other oxygen atom; it is 6.5 eV/rad² in def2-TZVP and 7.4 eV/rad² with gauche O-H groups. Stretching one bond alone gives 37 instead of 39 eV/Å². The order of the three stiffnesses is the same in all these cases.

Temperature gives a scale for deciding whether an angle is held. For a classical harmonic angle the mean energy $\tfrac12k\sigma^2$ equals $\tfrac12k_{\rm B}T$, so the spread is $\sigma=\sqrt{k_{\rm B}T/k}$. This needs an angle at which the bridge rests. It is taken to be 144 degrees, as if a steady force from the surrounding network held the bridge there and left $k$ unchanged; the isolated molecule would open further. At 1500 K, a rough temperature at which silica glass sets, $k_{\rm B}T=0.129$ eV and

$$
\sigma_{\rm SiOSi}=\sqrt{\frac{0.129}{0.81}}\approx0.40\ {\rm rad}
\approx23\ {\rm degrees},\qquad
\sigma_{\rm OSiO}\approx8\ {\rm degrees}.
$$

The first value is so large that the harmonic formula is only a rough guide, because two such spreads above 144 degrees would pass 180 degrees. It lies between 21 and 26 degrees for stiffnesses from 0.94 to 0.61 eV/rad², and it would be larger for a wider rest angle. Within this estimate, the bridge angle is weakly held when the glass forms, while the tetrahedra keep their shape much better. At 300 K the spreads are about 10 and 4 degrees. Treating the bridge as a free hinge is then a poorer approximation: a bend of 20 degrees (0.349 rad) costs $\tfrac12\times0.81\times0.349^2\approx0.05$ eV in the harmonic estimate, which is less than half of $k_{\rm B}T$ at 1500 K but about twice $k_{\rm B}T$ at 300 K.

The match has a consequence for a disordered network. To give every length and angle a prescribed value, one must solve $11N$ equations with $9N$ unknown coordinates, and in general some of the prescribed values cannot be met. With free bridge angles there are as many equations as unknowns, apart from the few rigid motions. The misfit can then be taken up by a spread of Si-O-Si angles, which costs little energy because these angles are soft. This makes it plausible that silica can be disordered while its tetrahedra stay nearly regular. The count does not prove that a glass will form, since it contains no cooling rate and no energy of competing crystals.

The same count can be applied to the transition region between silicon and its oxide. Consider a composition SiO$_x$ with $0\le x\le2$, in which each silicon atom still has four bonds, to silicon or oxygen, and each oxygen atom bridges two silicon atoms. Assume that angles involving Si-Si bonds are held in the same way as the O-Si-O angles, although their stiffness was not computed here. Silicon then contributes $4/2+5=7$ constraints. Each oxygen atom contributes one stretching constraint when its angle is free. The excess per silicon atom is

$$
(7+x)-3(1+x)=4-2x .
$$

It is 4 for pure silicon, 2 for SiO and zero for SiO2. In this model, a layer poorer in oxygen than SiO2 has more constraints than freedom, so a disordered arrangement cannot in general meet all its preferred lengths and angles. The formula gives no strain energy or defect density, which depend on the actual structure.

Real oxides also contain broken bridges, for example where water has turned Si-O-Si into two Si-OH groups. Leave out the hydrogen atoms for the moment. One shared oxygen atom has become two terminal ones, which adds three degrees of freedom. The number of Si-O bonds is still two, and the silicon angles are unchanged, so no constraint is added. Each broken bridge therefore raises $F-S$ by three. In a 64-unit network built in the same way, with new random displacements and four broken bridges, $D=576+12=588$ and $C=576$; the computed rank is 576, and there are 12 zero modes. The three redundant constraints of the unbroken network have disappeared.

For 1000 ppm OH by weight, a rough value for wet silica, there are 0.00353 OH groups per silicon atom. Two groups correspond to one broken bridge, so the change per SiO2 unit is

$$
3\times\frac{0.00353}{2}\approx0.0053,\qquad
\frac{0.0053}{9}\approx0.06\ \text{percent}.
$$

If the hydrogen atoms are included with fixed O-H lengths and free Si-O-H angles, each adds $3-1=2$ degrees of freedom net. A broken bridge then contributes $3+2\times2=7$, and the change becomes $7\times0.00353/2\approx0.012$ per unit. Either way, hydroxyl at this level shifts the count per unit only slightly. Since the reduced network is at the border, however, the added freedom appears as floppy modes, and in the 64-unit example these involve most of the silicon atoms, not only those next to the broken bridges. The small change in the count therefore does not show that hydroxyl has a small effect on the properties of real silica. The larger approximation is the treatment of the soft Si-O-Si angle as free, which alters the count by two per unit. The numerical output below gives the main ranks at fixed cell and the Hartree-Fock 6-31G* stiffnesses.

## Computed results

```
COUNT PER SiO2 UNIT
degrees of freedom: 9
stretching constraints: 4
O-Si-O bending constraints: 5
Si-O-Si bending constraints: 2
all constraints: 11
constraints without Si-O-Si angles: 9
constraints per atom, all: 3.667
constraints per atom, reduced: 3.000
independent angles for r = 2..6: [1, 3, 5, 7, 9]
PERIODIC NETWORK
SiO2 units: 64
mean Si-O-Si angle: 144.3 degrees
O-Si-O standard deviation: 17.5 degrees
all constraints: dof 576, constraints 704, rank 573, zero modes 3, redundant 131
no Si-O-Si: dof 576, constraints 576, rank 573, zero modes 3, redundant 3
also one Si angle less per unit: dof 576, constraints 512, rank 512, zero modes 64, redundant 0
straight bridges, no Si-O-Si: dof 576, constraints 576, rank 528, zero modes 48, redundant 48
4 broken bridges, no Si-O-Si: dof 588, constraints 576, rank 576, zero modes 12, redundant 0
smallest/largest nonzero singular value, no Si-O-Si: 1.7e-03
STIFFNESS, HF/6-31G*, UNRELAXED MOLECULES
Si-O length used: 1.63 angstrom
angle step: 10 degrees; length step: 0.05 angstrom
Si-O-Si energy at 134 relative to 144 degrees: 0.0389 eV
Si-O-Si energy at 154 relative to 144 degrees: -0.0142 eV
Si-O-Si bending stiffness: 0.81 eV/rad^2
O-Si-O bending stiffness: 6.46 eV/rad^2
ratio O-Si-O to Si-O-Si: 8.0
Si-O stretching stiffness: 39.2 eV/angstrom^2
O-Si-O stiffness / length^2: 2.43 eV/angstrom^2
Si-O-Si stiffness / length^2: 0.30 eV/angstrom^2
NEGLECTED EFFECTS
300 K: kT 0.0259 eV, harmonic spread Si-O-Si 10.2, O-Si-O 3.6 degrees
1500 K: kT 0.1293 eV, harmonic spread Si-O-Si 22.9, O-Si-O 8.1 degrees
OH content: 1000 ppm by weight
OH groups per Si: 0.00353
added floppy modes per SiO2 unit: 0.00530
share of the 9 degrees of freedom: 0.059 percent
```
